Dear colleague,

A matrix element of the Hamiltonian between two $N$-electron determinants contains $(N!)^2$ products of orbitals. When both determinants are built from one orthonormal set, it collapses to a short sum of integrals over one or two electrons. The formulas for that sum are the Slater–Condon rules. I will derive them for you, signs included, and then use them to mix the configurations $1s^22s^2$ and $1s^22p^2$ in a model of the beryllium atom.

## What I assume

I use atomic units, with lengths in bohr and energies in hartree. The coordinate $x=(\mathbf r,\sigma)$ holds the position and spin of one electron, and $\int dx$ means an integral over position and a sum over spin.

My first premise is that the Hamiltonian of the $N\ge2$ electrons consists of one-electron and two-electron terms:

$$H=H_1+H_2,\qquad H_1=\sum_k h(k),\qquad H_2=\sum_{k<l}g(k,l).\tag{1}$$

The Hermitian operator $h$ is the same for every electron, and $g(k,l)=g(l,k)$ is the same real function for every pair. Thus neither $H_1$ nor $H_2$ changes when the electrons are renumbered. For a nonrelativistic atom with a fixed point nucleus of charge $Z$, we have $h=-\tfrac12\nabla^2-Z/r$ and $g(k,l)=1/r_{kl}$.

My second premise is that both determinants draw their spin orbitals from a single orthonormal set, $\langle\phi_p|\phi_q\rangle=\delta_{pq}$, for which the following integrals exist:

$$h_{pq}=\int\phi_p^*(x)\,h\,\phi_q(x)\,dx,$$

$$\langle pq|rs\rangle=\iint\phi_p^*(x_1)\phi_q^*(x_2)\,g(1,2)\,\phi_r(x_1)\phi_s(x_2)\,dx_1dx_2.$$

Please note the order of the indices: $p$ and $r$ belong to electron 1, while $q$ and $s$ belong to electron 2. I abbreviate the difference of a direct and an exchange integral as

$$\langle pq\|rs\rangle=\langle pq|rs\rangle-\langle pq|sr\rangle.$$

Swapping the names of the two integration variables gives $\langle pq|rs\rangle=\langle qp|sr\rangle$, because $g$ is symmetric. It follows that

$$\langle pq\|rs\rangle=\langle qp\|sr\rangle=-\langle qp\|rs\rangle,\qquad\langle pp\|rs\rangle=0.\tag{2}$$

A Slater determinant is specified by an ordered list $u_1,\dots,u_N$ of distinct members of the set:

$$D=|u_1u_2\cdots u_N|=\frac1{\sqrt{N!}}\sum_P\operatorname{sgn}(P)\prod_{k=1}^Nu_{P(k)}(x_k).\tag{3}$$

The sum runs over all permutations $P$ of the $N$ positions, and $\operatorname{sgn}(P)$ is $+1$ for an even permutation and $-1$ for an odd one. The function changes sign when two electrons are interchanged. It also changes sign when two entries of the list are interchanged, so the order of the list is part of the definition.

## Step 1: removing one sum over permutations

Take a second determinant $D'=|v_1v_2\cdots v_N|$, and let $O$ be an operator that is unchanged by renumbering the electrons. The cases I need are $O=1$, $O=H_1$ and $O=H_2$. Since $D'$ is antisymmetric and $O$ is symmetric, the function $OD'$ is antisymmetric.

Expand the bra by (3) and leave the ket as it is:

$$\langle D|O|D'\rangle=\frac1{\sqrt{N!}}\sum_P\operatorname{sgn}(P)\int\prod_ku_{P(k)}^*(x_k)\,(OD')(x_1,\dots,x_N)\,d^Nx.$$

In the term belonging to $P$, rename the integration variables by $x'_{P(k)}=x_k$. The product of bra orbitals becomes $\prod_m u_m^*(x'_m)$, which no longer depends on $P$. The arguments of $OD'$ now stand in the order $x'_{P(1)},\dots,x'_{P(N)}$, and putting them back in their natural order produces a factor $\operatorname{sgn}(P)$. This cancels the sign already present, so all $N!$ terms are equal.

Their sum has the prefactor $N!/\sqrt{N!}$, which cancels the normalisation of $D'$ when I expand the ket in turn. The result is

$$\langle D|O|D'\rangle=\sum_P\operatorname{sgn}(P)\int\prod_ku_k^*(x_k)\;O\prod_mv_{P(m)}(x_m)\,d^Nx.\tag{4}$$

I needed the symmetry of the whole operator to reach (4). From here on the expression is linear in $O$, so I may split $H_1$ and $H_2$ into their separate terms.

## Step 2: maximum coincidence

Let $d$ be the number of spin orbitals that occur in $D$ but not in $D'$. As both lists have $N$ entries, $d$ is also the number that occur in $D'$ but not in $D$. Reorder the list of $D'$ until every shared spin orbital stands in the position it has in $D$. The two lists are then in *maximum coincidence*. If the reordering takes $\tau$ interchanges, the original determinant equals the reordered one multiplied by

$$\eta=(-1)^\tau.\tag{5}$$

I will work with aligned lists, and you must multiply the result by $\eta$ if your own list was in another order.

Call $M$ the set of the $d$ positions at which the aligned lists disagree. If $k$ lies outside $M$, then $u_k=v_k$, and $u_k$ is orthogonal to every other entry of the ket. If $k$ lies in $M$, then $u_k$ is absent from the ket and is orthogonal to all its entries. The second premise therefore gives

$$\langle u_k|v_m\rangle=\begin{cases}\delta_{km},&k\notin M,\\0,&k\in M.\end{cases}\tag{6}$$

Now consider a term of (4) in which the operator does not act on electron $k$. I call that electron a spectator. The integral over its coordinate separates from the rest and yields the factor $\langle u_k|v_{P(k)}\rangle$. By (6), this factor is 1 if $k\notin M$ and $P(k)=k$, and it is zero otherwise. This proves the statement on which the remaining steps rest:

> A term of (4) vanishes unless every spectator stands at a position where the lists agree and is left in place by the permutation.

For $O=1$ all electrons are spectators. If $d=0$, the identity permutation contributes 1 and every other permutation contributes zero. If $d>0$, every term vanishes. Determinants made from an orthonormal set are therefore normalised, and those with different sets of occupied spin orbitals are orthogonal.

## Step 3: the one-electron operator

Insert the term $h(k)$ into (4). The other $N-1$ electrons are spectators, so $P$ must leave their positions fixed. A permutation that fixes $N-1$ positions fixes the last one too, and so $P$ is the identity. No spectator may stand in $M$, which means that $M$ is either empty or consists of the position $k$. Summing over $k$, I obtain

$$\langle D|H_1|D'\rangle=\sum_{k:\;M\subseteq\{k\}}\langle u_k|h|v_k\rangle.\tag{7}$$

From now on $i$ and $j$ label spin orbitals occupied in $D$, and $a$ and $b$ label spin orbitals absent from it. The determinant $D_i^a$ has $\phi_a$ in the very position that $\phi_i$ has in $D$. Likewise, $D_{ij}^{ab}$ has $\phi_a$ in the position of $\phi_i$ and $\phi_b$ in the position of $\phi_j$. With this convention both are already in maximum coincidence with $D$.

There are three cases in (7). For $d=0$ the set $M$ is empty, every position contributes, and the sum is $\sum_ih_{ii}$. For $d=1$ the position $k$ must be the one at which the lists differ, and the sum is the single term $h_{ia}$. For $d\ge2$ the set $M$ cannot fit inside one position, and the sum is zero.

## Step 4: the two-electron operator

Insert the term $g(k,l)$ into (4). There are now $N-2$ spectators, and two permutations leave all of them in place. One is the identity, with sign $+1$, which gives $\langle u_ku_l|v_kv_l\rangle$. The other interchanges $k$ and $l$, has sign $-1$, and gives $\langle u_ku_l|v_lv_k\rangle$. You see here the origin of the exchange integral and of its minus sign. Since no spectator may stand in $M$, the sum over pairs is

$$\langle D|H_2|D'\rangle=\sum_{k<l:\;M\subseteq\{k,l\}}\langle u_ku_l\|v_kv_l\rangle.\tag{8}$$

I take the possible values of $d$ in turn.

**No difference.** Every pair contributes, and the sum is $\sum_{i<j}\langle ij\|ij\rangle$. By (2) the summand is symmetric in $i$ and $j$ and vanishes for $i=j$. I may therefore let both indices run freely over the occupied spin orbitals and divide by two.

**One difference.** The pair must contain the position where $\phi_a$ has replaced $\phi_i$. Its other member can be any of the $N-1$ remaining positions, which holds the same spin orbital $\phi_j$ in bra and ket. The term is $\langle ij\|aj\rangle$ if that position comes later in the list, and $\langle ji\|ja\rangle$ if it comes earlier. These are equal by (2), so the sum is $\sum_{j\ne i}\langle ij\|aj\rangle$. The restriction $j\ne i$ can be dropped because $\langle ii\|ai\rangle=0$.

**Two differences.** The pair must coincide with $M$, and one term remains, $\langle ij\|ab\rangle$. By (2) it does not matter which of $\phi_i$ and $\phi_j$ stands first in the list.

**Three or more differences.** No pair of positions contains $M$. At least one spectator then brings a vanishing overlap into every term, and the sum is zero.

## The rules

Adding (7) and (8) case by case gives the Slater–Condon rules:

$$\langle D|H|D\rangle=\sum_ih_{ii}+\frac12\sum_{i,j}\langle ij\|ij\rangle,\tag{9}$$

$$\langle D|H|D_i^a\rangle=h_{ia}+\sum_j\langle ij\|aj\rangle,\tag{10}$$

$$\langle D|H|D_{ij}^{ab}\rangle=\langle ij\|ab\rangle,\tag{11}$$

$$\langle D|H|D'\rangle=0\quad\text{for }d\ge3.\tag{12}$$

The sums run over the spin orbitals occupied in $D$. Because $H$ is Hermitian, exchanging bra and ket gives the complex conjugates. The rules hold for a Hamiltonian of the form (1), one orthonormal set of spin orbitals, and lists in maximum coincidence. I have not required the orbitals to be real or to solve the Hartree–Fock equations.

To see the sign (5) at work, take $D=|\phi_1\phi_2\phi_3|$ and $D'=|\phi_1\phi_3\phi_5|$. One interchange turns the second list into $|\phi_1\phi_5\phi_3|=D_2^5$. Hence $\eta=-1$, and

$$\langle D|H|D'\rangle=-\bigl(h_{25}+\langle21\|51\rangle+\langle23\|53\rangle\bigr).$$

## Summing over spin for closed shells

Let $h$ be independent of spin, and let $g=1/r_{12}$. Take real, orthonormal spatial orbitals $\chi_m$, each combined with the spin functions $\alpha$ and $\beta$. The spin sums make $\langle pq|rs\rangle$ vanish unless $p$ has the spin of $r$ and $q$ has the spin of $s$. Write $h_m=\langle\chi_m|h|\chi_m\rangle$, and define the Coulomb and exchange integrals

$$J_{mn}=\iint\frac{\chi_m^2(\mathbf r_1)\,\chi_n^2(\mathbf r_2)}{r_{12}}\,d^3r_1d^3r_2,$$

$$K_{mn}=\iint\frac{\chi_m(\mathbf r_1)\chi_n(\mathbf r_1)\,\chi_m(\mathbf r_2)\chi_n(\mathbf r_2)}{r_{12}}\,d^3r_1d^3r_2.$$

Suppose that every occupied spatial orbital holds two electrons. In (9), each ordered pair $m,n$ comes with four assignments of spin. All four contribute the direct integral, and the two with parallel spins contribute the exchange integral. Thus

$$\langle D|H|D\rangle=2\sum_mh_m+\sum_{m,n}(2J_{mn}-K_{mn}),\qquad K_{mm}=J_{mm}.\tag{13}$$

If both electrons of $\chi_m$ are moved to an empty orbital $\chi_n$, rule (11) applies. Its exchange part vanishes because it pairs $\alpha$ with $\beta$, and its direct part is

$$\langle m\alpha\;m\beta\|n\alpha\;n\beta\rangle=K_{mn}.\tag{14}$$

Each closed-shell determinant is a singlet. It has $S_z=0$, and the raising operator $S_+$ annihilates it, since turning a $\beta$ spin into $\alpha$ duplicates a spin orbital already in the list. The operator $S^2=S_-S_++S_z^2+S_z$ then gives zero as well.

## Beryllium: the matrix

Set $N=Z=4$. With $\mathbf e$ the unit vector along $\mathbf r$, I take orbitals of the form

$$\chi_{1s}=\frac{w_1(r)}{\sqrt{4\pi}\,r},\qquad\chi_{2s}=\frac{w_2(r)}{\sqrt{4\pi}\,r},\qquad\chi_\mu=\frac{\sqrt3\,e_\mu\,w_p(r)}{\sqrt{4\pi}\,r},$$

where $\mu=x,y,z$ labels the three $2p$ orbitals. The real radial functions are normalised by $\int_0^\infty w^2dr=1$, and $w_1$ is orthogonal to $w_2$. The angular factors ensure the remaining orthogonality. My expansion space is spanned by four determinants:

$$D_s=|1s\alpha\;1s\beta\;2s\alpha\;2s\beta|,\qquad D_\mu=|1s\alpha\;1s\beta\;\mu\alpha\;\mu\beta|.$$

Any two of them are in maximum coincidence and differ in two spin orbitals. Equation (13) thus supplies the diagonal elements and (14) all the others.

To separate radial and angular integrations I use the Legendre expansion

$$\frac1{r_{12}}=\sum_{k=0}^\infty\frac{r_<^k}{r_>^{k+1}}P_k(\mathbf e_1\cdot\mathbf e_2),$$

in which $k$ now denotes the multipole order, and $r_<$ and $r_>$ are the smaller and larger radius. The radial integrals have the form

$$[\rho|\rho']_k=\int_0^\infty\!\!\int_0^\infty\rho(r_1)\,\rho'(r_2)\,\frac{r_<^k}{r_>^{k+1}}\,dr_1dr_2,$$

and I write $F^k(m,n)=[w_m^2|w_n^2]_k$ and $G^k(m,n)=[w_mw_n|w_mw_n]_k$.

By the addition theorem for spherical harmonics, the term of order $k$ selects the part of degree $k$ from each orbital product. If both products have the angular part $f/4\pi$, with $f$ a real harmonic of degree $k$, the angular factor is $\overline{f^2}/(2k+1)$, where the bar is the average over the sphere. The averages we need are $\overline{e_x^2}=1/3$, $\overline{e_x^4}=1/5$ and $\overline{e_x^2e_y^2}=1/15$.

A product of two $s$ orbitals has $f=1$ and the factor 1. A product of an $s$ and a $p$ orbital has $f=\sqrt3\,e_x$ and the factor $1/3$. The square of a $p$ orbital contains $3e_x^2=1+(3e_x^2-1)$, with the factors 1 for $k=0$ and $4/25$ for $k=2$. Two different $p$ orbitals give $f=3e_xe_y$ and the factor $3/25$.

In the order $D_s,D_x,D_y,D_z$, the Hamiltonian matrix is therefore

$$\mathbf H=\begin{pmatrix}E_s&K&K&K\\K&E_\mu&K'&K'\\K&K'&E_\mu&K'\\K&K'&K'&E_\mu\end{pmatrix},\qquad K=\tfrac13G^1(2,p),\quad K'=\tfrac3{25}F^2(p,p).\tag{15}$$

With the core energy $E_c=2h_1+F^0(1,1)$, its diagonal elements are

$$E_s=E_c+2h_2+F^0(2,2)+4F^0(1,2)-2G^0(1,2),$$

$$E_\mu=E_c+2h_p+F^0(p,p)+\tfrac4{25}F^2(p,p)+4F^0(1,p)-\tfrac23G^1(1,p).$$

Now form the normalised combination

$$\Phi_p=\frac{D_x+D_y+D_z}{\sqrt3}.$$

Before antisymmetrisation, its two $p$ electrons have an angular function proportional to the scalar product of their unit vectors, which is unchanged by rotations. Hence $\Phi_p$, like $D_s$, is a $^1S$ function. The two independent combinations of the $D_\mu$ whose coefficients sum to zero are traceless symmetric tensors of rank two and belong to $^1D$. You can read from (15) that they do not couple to $D_s$ and have the energy $E_\mu-K'$.

What remains is a two-state problem in $D_s$ and $\Phi_p$, with

$$E_p=\langle\Phi_p|H|\Phi_p\rangle=E_\mu+\tfrac6{25}F^2(p,p),\qquad V=\langle D_s|H|\Phi_p\rangle=\sqrt3\,K=\frac{G^1(2,p)}{\sqrt3}.$$

Put $\Delta=E_p-E_s$. The secular equation $(E_s-E)(E_p-E)=V^2$ has the roots

$$E_\pm=E_s+\frac\Delta2\pm\sqrt{\frac{\Delta^2}4+V^2}.\tag{16}$$

Rotating the two basis functions through an angle $\theta$ changes the off-diagonal element to $V\cos2\theta-\tfrac12\Delta\sin2\theta$. Setting this to zero gives, for $\Delta>0$, the lower state

$$\Psi_-=\cos\theta\,D_s-\sin\theta\,\Phi_p,\qquad\tan2\theta=\frac{V}{\Delta/2},\qquad|\theta|<\frac\pi4.\tag{17}$$

## Beryllium: the numbers

For the radial functions I assume the model forms

$$w_1=2\zeta^{3/2}re^{-\zeta r},\qquad w_p=\frac2{\sqrt3}\,\xi^{5/2}r^2e^{-\xi r},\qquad w_2=\frac{w_p-\lambda w_1}{\sqrt{1-\lambda^2}},$$

with the assumed exponents $\zeta$ = 3.7 and $\xi$ = 1.0 in inverse bohr. The numbers that follow belong to this model. The subtraction in $w_2$ enforces the orthogonality that the rules require, provided that

$$\lambda=\int_0^\infty w_1w_p\,dr=\frac{8\sqrt3\,\zeta^{3/2}\xi^{5/2}}{(\zeta+\xi)^4}.$$

Here I used $\int_0^\infty r^ne^{-\kappa r}dr=n!/\kappa^{n+1}$. Our exponents give $\lambda$ = 0.2021.

For angular momentum $\ell$, the radial form of $h$ is $-\tfrac12d^2/dr^2+\ell(\ell+1)/2r^2-Z/r$. The same elementary integral yields

$$h_1=\frac{\zeta^2}2-Z\zeta,\qquad h_p=\frac{\xi^2}2-\frac{Z\xi}2,\qquad h_2=\frac{\xi^2/6-Z\xi/2-2\lambda h_\times+\lambda^2h_1}{1-\lambda^2}.$$

The cross term $h_\times$ is the element between $w_p$ and $w_1$ for $\ell=0$. Acting on $w_1$, the radial operator multiplies it by $-\zeta^2/2+(\zeta-Z)/r$, so that

$$h_\times=\lambda\left[-\frac{\zeta^2}2+\frac{(\zeta-Z)(\zeta+\xi)}3\right].$$

For the two-electron integrals, introduce $A=w_1^2$, $B=w_1w_p$ and $C=w_p^2$. The other products we need are

$$w_2^2=\frac{C-2\lambda B+\lambda^2A}{1-\lambda^2},\qquad w_1w_2=\frac{B-\lambda A}{\sqrt{1-\lambda^2}},\qquad w_2w_p=\frac{C-\lambda B}{\sqrt{1-\lambda^2}}.$$

Each of $A$, $B$ and $C$ is a constant times a power of $r$ times an exponential. Split the double integral into the regions $r_1<r_2$ and $r_2<r_1$, put $r_<=t\,r_>$ in each, and integrate over $r_>$. This leaves

$$[r^me^{-\kappa r}|r^ne^{-\kappa'r}]_k=(m+n)!\int_0^1\left[\frac{t^{m+k}}{(\kappa t+\kappa')^{m+n+1}}+\frac{t^{n+k}}{(\kappa't+\kappa)^{m+n+1}}\right]dt.$$

Since the bracket is linear in each of its two arguments, this formula supplies every $F^k$ and $G^k$ in (15). The values, in hartree, are:

| Integral | Value | Integral | Value |
|---|---|---|---|
| $h_1$ | -7.9550 | $G^0(1,2)$ | 0.0259 |
| $h_2$ | -1.6272 | $F^0(1,p)$ | 0.4974 |
| $h_p$ | -1.5000 | $G^1(1,p)$ | 0.0280 |
| $F^0(1,1)$ | 2.3125 | $F^0(p,p)$ | 0.3633 |
| $F^0(1,2)$ | 0.4986 | $F^2(p,p)$ | 0.1758 |
| $F^0(2,2)$ | 0.3553 | $G^1(2,p)$ | 0.2337 |

The diagonal rule (9) gives $E_s$ = -14.5540 hartree and $E_\mu$ = -14.2353 hartree. The double-replacement rule (11) gives $K$ = 0.0779 hartree and $K'$ = 0.0211 hartree. The two $^1S$ functions are thus separated by $\Delta$ = 0.3608 hartree and coupled by $V$ = 0.1349 hartree.

From (16), the lower root is $E_-$ = -14.5988 hartree, which lies 1.22 eV below the energy of the single determinant $D_s$. The upper root, $E_+$ = -14.1482 hartree, lies above $E_p$ by the same amount.

From (17), the coefficients of the lower state are 0.949 for $D_s$ and -0.316 for $\Phi_p$. Their relative sign depends on the order chosen for the lists. If you interchange two entries of $D_s$, both $V$ and $\theta$ change sign, while the energies and the squared coefficients stay as they are. The lower state of our model atom is 90.0 percent $1s^22s^2$ and 10.0 percent $1s^22p^2$.